# Why platinum has two potentials of zero charge: verification in Python

```python
"""
Result under test: on a hydrogen-adsorbing electrode the total charge is
    q = sigma - e*Gamma,
so the potential of zero total charge (pztc, q = 0) lies above the potential
of zero free charge (pzfc, sigma = 0) whenever hydrogen is present at the pzfc.
Symbols: E electrode potential (V vs SHE); sigma free charge on the metal;
Gamma adsorbed H per area; theta = Gamma / site density; C capacitance;
Ez + b*theta potential of zero free charge at fixed coverage;
g0, g adsorption free energy and mean lateral repulsion (eV).
Charges are in uC/cm2 and capacitances in uF/cm2.
Model parameters are round values in the rough regime of close-packed Pt.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, gammaln, lambertw, logsumexp

SITE_DENSITY = 1.5e15                         # sites per cm2
FULL = const.e * SITE_DENSITY * 1e6           # one electron per site, uC/cm2
BASE = dict(T=298.15, C=20.0, Ez=0.25, b=-0.10, g0=-0.25, g=0.25,
            pH=1.0, salt=None)
WATER_PERMITTIVITY = 78.4
OH_POTENTIAL = 0.70                           # half coverage, V vs RHE
CO_CAPACITANCE, CO_ZERO = 10.0, 1.0           # CO-covered surface


def changed(**new):
    return {**BASE, **new}


def thermal(p):
    return const.k * p["T"] / const.e         # volts


def rhe(E, p):
    return E + thermal(p) * np.log(10) * p["pH"]


def free_from_drop(u, p):
    """Free charge for potential u measured from the local free zero."""
    if p["salt"] is None:
        return p["C"] * u
    ions = p["salt"] * 1000 * const.N_A
    scale = 100 * np.sqrt(8 * WATER_PERMITTIVITY * const.epsilon_0
                          * const.k * p["T"] * ions)
    limit = p["C"] * abs(u) + 1e-6
    return brentq(lambda s: s / p["C"] + 2 * thermal(p) * np.arcsinh(s / scale)
                  - u, -limit, limit)


def coverage(E, p):
    """Equilibrium coverage from the adsorption isotherm."""
    def imbalance(y):
        theta = expit(y)
        sigma = free_from_drop(E - p["Ez"] - p["b"] * theta, p)
        return (p["b"] * sigma / FULL + p["g0"] + p["g"] * theta
                + rhe(E, p) + thermal(p) * y)
    return expit(brentq(imbalance, -120, 120))


def free_charge(E, p):
    return free_from_drop(E - p["Ez"] - p["b"] * coverage(E, p), p)


def total_charge(E, p):
    return free_charge(E, p) - FULL * coverage(E, p)


def charge_with_oh(E, p):
    oh = expit((rhe(E, p) - OH_POTENTIAL) / thermal(p))
    return total_charge(E, p) + FULL * oh


def zero(function, p):
    return brentq(lambda E: function(E, p), -0.8, 0.9)


# Explicit partition sum over the number of H atoms on a finite surface.
M = 20000
number = np.arange(M + 1)
theta_n = number / M
log_ways = gammaln(M + 1) - gammaln(number + 1) - gammaln(M - number + 1)


def ensemble(E, p):
    kt = thermal(p)
    u = E - p["Ez"] - p["b"] * theta_n
    energy = (-0.5 * p["C"] / FULL * u**2 + p["g0"] * theta_n
              + 0.5 * p["g"] * theta_n**2 + theta_n * rhe(E, p))
    log_weight = log_ways - M * energy / kt
    log_sum = logsumexp(log_weight)
    prob = np.exp(log_weight - log_sum)
    prob /= prob.sum()
    charge_n = p["C"] * u - FULL * theta_n
    mean = prob @ charge_n
    variance = prob @ (charge_n - mean)**2
    capacitance = p["C"] + M * variance / (FULL * kt)
    return log_sum, prob @ theta_n, capacitance


def charge_from_sum(E, p):
    h = 1e-4
    change = ensemble(E + h, p)[0] - ensemble(E - h, p)[0]
    return FULL * thermal(p) * change / (2 * h * M)


p = BASE
kt = thermal(p)
pzfc, pztc = zero(free_charge, p), zero(total_charge, p)
gap = pztc - pzfc
theta_f, theta_t = coverage(pzfc, p), coverage(pztc, p)

# Charge relation against the derivative of the partition sum.
charge_error = max(abs(charge_from_sum(E, p) - total_charge(E, p))
                   for E in (0.05, 0.15, 0.25, 0.35, 0.50))
assert charge_error < 0.01                    # finite surface: order 1/M
pztc_sum = brentq(lambda E: charge_from_sum(E, p), 0.1, 0.6)
assert abs(pztc_sum - pztc) < 1e-4

# Charge passed between the two zeros, from fluctuations.
nodes, weights = np.polynomial.legendre.leggauss(20)
points = pzfc + gap * (nodes + 1) / 2
passed = gap / 2 * sum(w * ensemble(E, p)[2] for w, E in zip(weights, points))
assert abs(passed - FULL * theta_f) < 0.01

# Gap from the hydrogen that remains at the pztc.
theta_t_sum = ensemble(pztc_sum, p)[1]
theta_f_sum = ensemble(pzfc, p)[1]
gap_formula = FULL * theta_t_sum / p["C"] + p["b"] * (theta_t_sum - theta_f_sum)
assert abs(gap_formula - (pztc_sum - pzfc)) < 2e-4

# Dilute closed form, neglecting repulsion, site blocking and dipoles.
theta_dilute = np.exp(-(p["g0"] + rhe(p["Ez"], p)) / kt)
lambert_gap = kt * lambertw(FULL * theta_dilute / (p["C"] * kt)).real
assert abs(lambert_gap - (pztc - p["Ez"])) < 0.003

# pH response: fresh zeros of the partition sum against the Maxwell relation.
shifted = [brentq(lambda E, q=changed(pH=x): charge_from_sum(E, q), 0.1, 0.6)
           for x in (0.95, 1.05)]
slope_t = (shifted[1] - shifted[0]) / 0.10
h = 1e-4
d_theta = (coverage(pztc + h, p) - coverage(pztc - h, p)) / (2 * h)
d_charge = (total_charge(pztc + h, p) - total_charge(pztc - h, p)) / (2 * h)
slope_maxwell = kt * np.log(10) * FULL * d_theta / d_charge
assert abs(slope_t - slope_maxwell) < 2e-4
slope_f = (zero(free_charge, changed(pH=1.05))
           - zero(free_charge, changed(pH=0.95))) / 0.10
assert abs(slope_f) < 0.25 * abs(slope_t)

# Charge per adsorbed H from a constant-coverage path in E and pH.
target = ensemble(0.25, p)[1]
new_pH = brentq(lambda x: ensemble(0.30, changed(pH=x))[1] - target, -2, 3)
valency = -kt * np.log(10) * (new_pH - p["pH"]) / 0.05
valency_formula = 1 + p["C"] * p["b"] / FULL
assert abs(valency - valency_formula) < 1e-4

# Removing hydrogen removes the split; changed parameters keep the order.
bare = changed(g0=1.0)
bare_gap = zero(total_charge, bare) - zero(free_charge, bare)
assert abs(bare_gap) < 1e-8
for b in (-0.3, 0.0, 0.3):
    for C in (10.0, 50.0):
        for pH in (0.0, 3.0):
            trial = changed(b=b, C=C, pH=pH)
            assert zero(total_charge, trial) > zero(free_charge, trial)

# OH has the opposite charge sign and can reverse the order.
alkaline = changed(pH=13.0)
pztc_oh = zero(charge_with_oh, alkaline)
assert pztc_oh < zero(free_charge, alkaline)

# A smaller assigned electron fraction moves the reported free zero.
partial_zero = zero(lambda E, q: total_charge(E, q)
                    + 0.9 * FULL * coverage(E, q), p)
assert pzfc < partial_zero < pztc

# Sizes of neglected effects.
def gap_for(q):
    return zero(total_charge, q) - zero(free_charge, q)

gap_stern = gap_for(changed(salt=0.1))
gap_no_repulsion = gap_for(changed(g=0.0))
gap_hot = gap_for(changed(T=333.0))
oh_charge = FULL * expit((rhe(pztc, p) - OH_POTENTIAL) / kt)
co_zero = zero(lambda E, q: total_charge(E, q)
               - CO_CAPACITANCE * (E - CO_ZERO), p)
co_residual = CO_CAPACITANCE * (pztc - CO_ZERO)
h2_pressure = np.exp(-2 * rhe(pzfc, p) / kt)

print("Potentials are vs SHE unless marked RHE")
print(f"Input: site density = {SITE_DENSITY:.2e} cm^-2")
print(f"Input: temperature = {p['T']:.2f} K; pH = {p['pH']:.1f}")
print(f"Input: capacitance C = {p['C']:.1f} uF/cm2")
print(f"Input: bare free zero Ez = {p['Ez']:.3f} V")
print(f"Input: dipole shift b = {p['b']:.3f} V per monolayer")
print(f"Input: g0 = {p['g0']:.3f} eV; repulsion g = {p['g']:.3f} eV")
print(f"Thermal voltage kT/e = {1000*kt:.2f} mV")
print(f"Charge of one electron per site = {FULL:.1f} uC/cm2")
print(f"pzfc = {pzfc:.4f} V; on RHE scale = {rhe(pzfc,p):.4f} V")
print(f"pztc = {pztc:.4f} V; on RHE scale = {rhe(pztc,p):.4f} V")
print(f"Gap pztc - pzfc = {1000*gap:.1f} mV")
print(f"H coverage at pzfc = {theta_f:.5f}; at pztc = {theta_t:.5f}")
print(f"e*Gamma at pzfc = {FULL*theta_f:.3f} uC/cm2")
print(f"Total charge at pzfc = {total_charge(pzfc,p):.3f} uC/cm2")
print(f"e*Gamma at pztc = {FULL*theta_t:.3f} uC/cm2")
print(f"Free charge at pztc = {free_charge(pztc,p):.3f} uC/cm2")
print(f"Charge passed, fluctuation integral = {passed:.3f} uC/cm2")
print(f"Mean total capacitance between zeros = {passed/gap:.1f} uF/cm2")
print(f"Total capacitance at pztc = {d_charge:.1f} uF/cm2")
print(f"Gap from H remaining at pztc = {1000*gap_formula:.1f} mV")
print(f"Dilute coverage theta0 at Ez = {theta_dilute:.5f}")
print(f"pztc - Ez: full = {1000*(pztc-p['Ez']):.1f} mV")
print(f"pztc - Ez: Lambert formula = {1000*lambert_gap:.1f} mV")
print(f"Partition sum: number of sites = {M}")
print(f"Largest charge discrepancy = {charge_error:.1e} uC/cm2")
print(f"pztc slope, partition sum = {1000*slope_t:.1f} mV/pH")
print(f"pztc slope, Maxwell relation = {1000*slope_maxwell:.1f} mV/pH")
print(f"pzfc slope = {1000*slope_f:.1f} mV/pH")
for pH in (0.0, 1.0, 3.0):
    q = changed(pH=pH)
    print(f"pH {pH:.0f}: pzfc = {zero(free_charge,q):.4f} V, "
          f"pztc = {zero(total_charge,q):.4f} V, gap = {1000*gap_for(q):.1f} mV")
print(f"Electrons per H at fixed E: path = {valency:.5f}")
print(f"Electrons per H at fixed E: formula = {valency_formula:.5f}")
print(f"Free zero if 0.9 electron assigned per H = {partial_zero:.4f} V")
print(f"Gap without H adsorption = {1000*abs(bare_gap):.4f} mV")
print(f"Gap with 0.1 M diffuse layer = {1000*gap_stern:.1f} mV")
print(f"Gap without lateral repulsion = {1000*gap_no_repulsion:.1f} mV")
print(f"Gap at 333 K, fixed g0 and g = {1000*gap_hot:.1f} mV")
print(f"Input: OH half coverage = {OH_POTENTIAL:.2f} V vs RHE")
print(f"OH charge at pztc, pH 1 = {oh_charge:.2e} uC/cm2")
print(f"pH 13 with OH: pztc = {pztc_oh:.4f} V")
print(f"pH 13 H-only free zero = {zero(free_charge,alkaline):.4f} V")
print(f"Input: CO-covered C = {CO_CAPACITANCE:.1f} uF/cm2, zero = {CO_ZERO:.2f} V")
print(f"Charge left on CO-covered surface at pztc = {co_residual:.2f} uC/cm2")
print(f"Potential of zero CO-displacement charge = {co_zero:.4f} V")
print(f"Its offset from pztc = {1000*(co_zero-pztc):.1f} mV")
print(f"Equilibrium H2 pressure at pzfc / standard = {h2_pressure:.1e}")
print("every check passed")
```

Printed output:

```
Potentials are vs SHE unless marked RHE
Input: site density = 1.50e+15 cm^-2
Input: temperature = 298.15 K; pH = 1.0
Input: capacitance C = 20.0 uF/cm2
Input: bare free zero Ez = 0.250 V
Input: dipole shift b = -0.100 V per monolayer
Input: g0 = -0.250 eV; repulsion g = 0.250 eV
Thermal voltage kT/e = 25.69 mV
Charge of one electron per site = 240.3 uC/cm2
pzfc = 0.2436 V; on RHE scale = 0.3027 V
pztc = 0.3213 V; on RHE scale = 0.3805 V
Gap pztc - pzfc = 77.7 mV
H coverage at pzfc = 0.06429; at pztc = 0.00598
e*Gamma at pzfc = 15.450 uC/cm2
Total charge at pzfc = -15.450 uC/cm2
e*Gamma at pztc = 1.438 uC/cm2
Free charge at pztc = 1.438 uC/cm2
Charge passed, fluctuation integral = 15.449 uC/cm2
Mean total capacitance between zeros = 198.8 uF/cm2
Total capacitance at pztc = 71.7 uF/cm2
Gap from H remaining at pztc = 77.7 mV
Dilute coverage theta0 at Ez = 0.10000
pztc - Ez: full = 71.3 mV
pztc - Ez: Lambert formula = 72.2 mV
Partition sum: number of sites = 20000
Largest charge discrepancy = 1.2e-03 uC/cm2
pztc slope, partition sum = -43.0 mV/pH
pztc slope, Maxwell relation = -43.0 mV/pH
pzfc slope = 10.3 mV/pH
pH 0: pzfc = 0.2282 V, pztc = 0.3671 V, gap = 138.9 mV
pH 1: pzfc = 0.2436 V, pztc = 0.3213 V, gap = 77.7 mV
pH 3: pzfc = 0.2499 V, pztc = 0.2585 V, gap = 8.6 mV
Electrons per H at fixed E: path = 0.99168
Electrons per H at fixed E: formula = 0.99168
Free zero if 0.9 electron assigned per H = 0.2782 V
Gap without H adsorption = 0.0000 mV
Gap with 0.1 M diffuse layer = 82.5 mV
Gap without lateral repulsion = 87.8 mV
Gap at 333 K, fixed g0 and g = 83.9 mV
Input: OH half coverage = 0.70 V vs RHE
OH charge at pztc, pH 1 = 9.54e-04 uC/cm2
pH 13 with OH: pztc = -0.1553 V
pH 13 H-only free zero = 0.2500 V
Input: CO-covered C = 10.0 uF/cm2, zero = 1.00 V
Charge left on CO-covered surface at pztc = -6.79 uC/cm2
Potential of zero CO-displacement charge = 0.2703 V
Its offset from pztc = -51.0 mV
Equilibrium H2 pressure at pzfc / standard = 5.8e-11
every check passed
```
